# Why the longitudinal density of states cancels in the Tsu-Esaki formula: a program that tests the result

```python
"""Why no longitudinal density of states (DOS) appears in the Tsu-Esaki current.

Result under test, in atomic units:
  J = (m_perp kT / 2 pi^2) * integral of T(Ez) *
      ln[(1+exp((mu-Ez)/kT)) / (1+exp((mu_c-Ez)/kT))] dEz
Ez: longitudinal energy from the emitter band bottom; T: transmission;
m_perp: transverse emitter mass; mu, mu_c: emitter and collector Fermi levels.
Example: aluminium gate, SiO2 blocking oxide, empty silicon nitride collector.
Internal quantities are in atomic units; printed quantities carry their units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_ivp, trapezoid
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.special import airy, expit

pc = const.physical_constants
EV = 1 / pc["Hartree energy in eV"][0]
NM = 1e-9 / pc["Bohr radius"][0]
FS = 1e-15 / pc["atomic unit of time"][0]
MV_CM = 1e8 / pc["atomic unit of electric field"][0]
KELVIN = const.k / const.e * EV
A_CM2 = (const.e / pc["atomic unit of time"][0]
         / (100 * pc["Bohr radius"][0]) ** 2)

# Rough typical inputs for the named device
MU, PHI, STEP = 11.7 * EV, 3.2 * EV, 1.05 * EV
THICK, FIELD = 6.0 * NM, 10.0 * MV_CM
M_EMIT, M_OX = 1.0, 0.5
TEMP, HOT = 300.0, 358.0
KT = TEMP * KELVIN
EPS_STATIC, EPS_OPTICAL, BREAKDOWN = 3.9, 2.1, 12.0 * MV_CM
E_LOW, E_HIGH = MU - 2.0 * EV, MU + 1.2 * EV
EZ = np.linspace(E_LOW, E_HIGH, 6001)


def show(label, value, unit=""):
    print(f"{label}: {value:.5g} {unit}".rstrip())


def close(value, target, tolerance):
    return abs(value / target - 1) < tolerance


def transmission(ez, ep=0.0, mz=M_EMIT, mu=MU, phi=PHI, step=STEP):
    """Exact Airy solution for a sloping oxide and a flat collector.

    ep is transverse emitter energy; transverse momentum is conserved.
    mz is the longitudinal emitter mass. The collector has the oxide mass.
    """
    w = ez + ep * (1 - M_EMIT / M_OX)
    alpha = (2 * M_OX * FIELD) ** (1 / 3)
    s_start = alpha * (mu + phi - w) / FIELD
    s_end = s_start - alpha * THICK
    kr2 = 2 * M_OX * (w - mu - phi + FIELD * THICK + step)
    kr = np.sqrt(np.maximum(kr2, 1e-30))
    kl = np.sqrt(2 * mz * ez)
    ai, aip, bi, bip = airy(s_end)
    slope = -1j * kr / alpha
    a = np.pi * (bip - slope * bi)
    b = np.pi * (slope * ai - aip)
    ai, aip, bi, bip = airy(s_start)
    psi = a * ai + b * bi
    dpsi = -alpha * (a * aip + b * bip)
    incident = 0.5 * (psi + dpsi * mz / (1j * kl * M_OX))
    value = (kr / M_OX) / (kl / mz) / np.abs(incident) ** 2
    return np.where(kr2 > 0, value, 0.0)


def supply(ez, mass=M_EMIT, kt=KT, mu=MU):
    """Occupied transverse states per area, both spins."""
    return mass * kt / np.pi * np.logaddexp(0, (mu - ez) / kt)


def tsu_esaki(trans, mass=M_EMIT, kt=KT, mu_c=None):
    states = supply(EZ, mass, kt)
    if mu_c is not None:
        states = states - supply(EZ, mass, kt, mu_c)
    return trapezoid(trans * states, EZ) / (2 * np.pi)


def band_velocity(band, k):
    dk = 1e-4
    return (band(k + dk) - band(k - dk)) / (2 * dk)


def direct_current(band, inverse, mass=M_EMIT, mu_c=None):
    """Current from its definition: integral over k of velocity * T * f."""
    kz = np.linspace(inverse(E_LOW), inverse(E_HIGH), 3001)
    kp = np.linspace(0, np.sqrt(2 * mass * (E_HIGH - E_LOW)), 1501)
    ez = band(kz)
    energy = ez[:, None] + kp[None, :] ** 2 / (2 * mass)
    occupation = expit((MU - energy) / KT)
    if mu_c is not None:
        occupation = occupation - expit((mu_c - energy) / KT)
    states = trapezoid(occupation * kp, kp, axis=1) / np.pi
    flow = band_velocity(band, kz) * transmission(ez) * states
    return trapezoid(flow, kz) / (2 * np.pi)


# --- Airy transmission against direct integration of the wave equation ---
kr_mu = np.sqrt(2 * M_OX * (FIELD * THICK + STEP - PHI))
wave = solve_ivp(
    lambda z, y: [y[1], 2 * M_OX * (PHI - FIELD * z) * y[0]],
    (THICK, 0), np.array([1, 1j * kr_mu]), rtol=1e-10, atol=1e-12)
kl_mu = np.sqrt(2 * M_EMIT * MU)
incoming = 0.5 * (wave.y[0, -1]
                  + wave.y[1, -1] * M_EMIT / (1j * kl_mu * M_OX))
t_wave = (kr_mu / M_OX) / (kl_mu / M_EMIT) / abs(incoming) ** 2
t_mu = float(transmission(MU))
assert wave.success and close(t_mu, t_wave, 1e-5)

# --- Main current and its ingredients ---
T_EZ = transmission(EZ)
J = tsu_esaki(T_EZ)
weight = T_EZ * supply(EZ)
mean_energy = trapezoid(weight * (EZ - MU), EZ) / trapezoid(weight, EZ)
print("EXAMPLE: aluminium gate / SiO2 / silicon nitride; rough inputs")
show("Emitter Fermi energy", MU / EV, "eV")
show("Oxide barrier", PHI / EV, "eV")
show("Oxide thickness", THICK / NM, "nm")
show("Oxide field", FIELD / MV_CM, "MV/cm")
show("Emitter mass", M_EMIT, "electron masses")
show("Oxide and collector mass", M_OX, "electron masses")
show("Oxide-to-nitride band step", STEP / EV, "eV")
show("Temperature", TEMP, "K")
show("Thermal energy kT", KT / EV, "eV")
show("Transverse DOS, both spins", M_EMIT / np.pi * EV * NM**2, "1/(eV nm2)")
show("Supply at Ez = mu", supply(MU) * NM**2, "1/nm2")
show("Transmission at Ez = mu", t_mu)
show("Mean Ez - mu of tunnelling electrons", mean_energy / EV, "eV")
show("Integral of T times supply", trapezoid(weight, EZ) / EV * NM**2, "eV/nm2")
show("Tsu-Esaki current density", J * A_CM2, "A/cm2")
show("Same, as electron flux", J * A_CM2 / const.e * 1e-16,
     "electrons/(s angstrom2)")

# --- Same T, different longitudinal bands: definition versus formula ---
width, spacing = 20 * EV, 0.4 * NM
bands = {
    "parabolic, mass 1": (lambda k: k**2 / 2, lambda e: np.sqrt(2 * e)),
    "parabolic, mass 4": (lambda k: k**2 / 8, lambda e: np.sqrt(8 * e)),
    "cosine": (lambda k: width / 2 * (1 - np.cos(k * spacing)),
               lambda e: np.arccos(1 - 2 * e / width) / spacing),
}
print("SAME T, DIFFERENT BANDS: v and DOS (per spin) at mu; J from k integral")
print(f"Cosine band: width {width/EV:.1f} eV, lattice spacing {spacing/NM:.2f} nm")
for name, (band, inverse) in bands.items():
    current = direct_current(band, inverse)
    v = band_velocity(band, inverse(MU))
    assert close(current, J, 1e-3)
    print(f"{name}: v {v*FS/NM:.4f} nm/fs, DOS {EV*NM/(np.pi*v):.4f} 1/(eV nm),"
          f" J {current*A_CM2:.5g} A/cm2")
free = bands["parabolic, mass 1"]
half_mass = direct_current(*free, mass=0.5)
assert close(half_mass, tsu_esaki(T_EZ, mass=0.5), 1e-3)
show("J ratio when only transverse mass is halved", half_mass / J)
mu_c = MU - 0.05 * EV
assert close(direct_current(*free, mu_c=mu_c),
             tsu_esaki(T_EZ, mu_c=mu_c), 1e-3)

# --- Explicit sum over transverse states, anisotropic mass ---
side, mx, my = 40 * NM, 1.0, 0.3
k_box = 2 * np.pi * np.arange(-60, 61) / side
ep_box = k_box[:, None]**2 / (2 * mx) + k_box[None, :]**2 / (2 * my)
for ez in (MU - 0.1 * EV, MU):
    counted = 2 * expit((MU - ez - ep_box) / KT).sum() / side**2
    assert close(counted, supply(ez, np.sqrt(mx * my)), 1e-3)

# --- Box levels versus classical wall hits, with a sloping bottom ---
print("BOX WITH BOTTOM RISING BY 3 eV: one spin, level nearest mu")
for length_nm in (20, 40):
    length = length_nm * NM
    n_grid = 200 * length_nm
    h = length / n_grid
    z = h * np.arange(1, n_grid)
    rise = 3 * EV
    levels = eigh_tridiagonal(
        1 / h**2 + rise * z / length, np.full(n_grid - 2, -0.5 / h**2),
        eigvals_only=True, select="v",
        select_range=(MU - 0.8 * EV, MU + 0.8 * EV))
    i = int(np.argmin(abs(levels - MU)))
    density = 2 / (levels[i + 1] - levels[i - 1])
    trip = 2 * quad(lambda x: 1 / np.sqrt(2 * (levels[i] - rise * x / length)),
                    0, length)[0]
    assert close(density / trip, 1 / (2 * np.pi), 5e-3)
    print(f"{length_nm} nm: {density*EV:.4f} levels/eV, {FS/trip:.5f} hits/fs"
          f" per level, product {density/trip*EV*FS:.5f} 1/(eV fs)")
show("One over Planck constant", const.e / const.h * 1e-15, "1/(eV fs)")

# --- Time-dependent electron transfer between two chains ---
LINK, MU_CHAIN, KT_CHAIN = 0.5, -1.0, 0.1


def chain_transmission(energy, hop):
    """Wave matching; the two chain bands share their bottom at -2."""
    k = np.arccos(1 - (energy + 2) / (2 * hop))
    q = np.arccos(-energy / 2)
    amplitude = (2j * hop * np.sin(k)
                 / (LINK - hop * np.exp(-1j * (k + q)) / LINK))
    return abs(amplitude)**2 * np.sin(q) / (hop * np.sin(k))


def measured_rate(hop, n=300, t1=60.0, t2=180.0):
    """Fill the left chain, connect it, and count electrons on the right."""
    left = (np.diag(np.full(n, 2 * hop - 2))
            - hop * (np.eye(n, k=1) + np.eye(n, k=-1)))
    right = -(np.eye(n, k=1) + np.eye(n, k=-1))
    whole = np.zeros((2 * n, 2 * n))
    whole[:n, :n], whole[n:, n:] = left, right
    whole[n - 1, n] = whole[n, n - 1] = -LINK
    e_left, states = eigh(left)
    energy, modes = eigh(whole)
    filled = states * np.sqrt(expit((MU_CHAIN - e_left) / KT_CHAIN))
    start = modes[:n].T @ filled

    def charge(t):
        moved = modes[n:] @ (np.exp(-1j * energy * t)[:, None] * start)
        return np.sum(abs(moved)**2)

    return (charge(t2) - charge(t1)) / (t2 - t1)


print("CHAIN RELEASE: collector hopping = energy unit, hbar = 1, one spin")
print(f"Link {LINK}, Fermi level {MU_CHAIN}, kT {KT_CHAIN}, band bottoms -2")
for hop in (0.5, 1.0, 1.5):
    top = min(2.0, -2 + 4 * hop)
    integral = quad(lambda e: chain_transmission(e, hop)
                    * expit((MU_CHAIN - e) / KT_CHAIN),
                    -2 + 1e-10, top - 1e-10, limit=200)[0]
    rate = measured_rate(hop)
    assert close(rate, integral / (2 * np.pi), 0.01)
    v = 2 * hop * np.sqrt(1 - (1 - (MU_CHAIN + 2) / (2 * hop))**2)
    print(f"emitter hopping {hop}: DOS at mu {1/(np.pi*v):.4f}, rate {rate:.5f},"
          f" 2 pi rate / integral(T f) {2*np.pi*rate/integral:.4f}")

# --- Emitter velocity that remains inside T ---
print("EMITTER VELOCITY INSIDE T: wave matching recalculated")
v_barrier = np.sqrt(2 * M_OX * PHI) / M_OX


def matching(mz):
    v = np.sqrt(2 * MU / mz)
    return 4 * v * v_barrier / (v**2 + v_barrier**2)


for mz in (0.25, 4.0):
    ratio = tsu_esaki(transmission(EZ, mz=mz)) / J
    predicted = matching(mz) / matching(M_EMIT)
    assert close(ratio, predicted, 0.03)
    print(f"longitudinal mass {mz}: DOS ratio {np.sqrt(mz/M_EMIT):.3f},"
          f" J ratio {ratio:.4f}, matching estimate {predicted:.4f}")
tiny = 1e-5 * EV
edge_ratio = float(transmission(4 * tiny, mu=0.1 * EV)
                   / transmission(tiny, mu=0.1 * EV))
assert close(edge_ratio, 2, 0.01)
show("Band-edge T ratio when velocity doubles", edge_ratio)

# --- Effects outside the simple example ---
ez_grid = np.linspace(E_LOW, E_HIGH, 801)
ep_grid = np.linspace(0, E_HIGH - E_LOW, 801)
occupied = expit((MU - ez_grid[:, None] - ep_grid[None, :]) / KT)
t_full = transmission(ez_grid[:, None], ep_grid[None, :])
J_full = M_EMIT / (2 * np.pi**2) * simpson(
    simpson(t_full * occupied, x=ep_grid, axis=1), x=ez_grid)
assert close(J_full / J, M_OX / M_EMIT, 0.02)

depth = np.linspace(1e-4, THICK, 200001)
plain = PHI - FIELD * depth
image = plain - 1 / (4 * EPS_OPTICAL * depth)
action = [2 * trapezoid(np.sqrt(2 * M_OX * np.maximum(u, 0)), depth)
          for u in (plain, image)]
J_low = tsu_esaki(transmission(EZ, phi=PHI - 0.1 * EV))
J_hot = tsu_esaki(T_EZ, kt=HOT * KELVIN)
J_flat = tsu_esaki(transmission(EZ, step=0.0))
oxide_charge = (const.epsilon_0 * EPS_STATIC
                * FIELD / MV_CM * 1e8 * 1e-4)  # C/cm2
print("SIZE OF NEGLECTED EFFECTS")
show("J with transverse momentum conserved", J_full * A_CM2, "A/cm2")
show("Its ratio to the Tsu-Esaki value", J_full / J)
show("Image-force factor at mu (WKB, optical permittivity 2.1)",
     np.exp(action[0] - action[1]))
show("J factor for barrier lower by 0.1 eV", J_low / J)
show(f"J factor at {HOT:.0f} K", J_hot / J)
show("J factor without the nitride band step", J_flat / J)
show("Field / rough breakdown field of 12 MV/cm", FIELD / BREAKDOWN)
show("Time to inject 1% of oxide surface charge",
     0.01 * oxide_charge / (J_full * A_CM2) * 1e3, "ms")
print("finished without a failed check")
```

It prints:

```
EXAMPLE: aluminium gate / SiO2 / silicon nitride; rough inputs
Emitter Fermi energy: 11.7 eV
Oxide barrier: 3.2 eV
Oxide thickness: 6 nm
Oxide field: 10 MV/cm
Emitter mass: 1 electron masses
Oxide and collector mass: 0.5 electron masses
Oxide-to-nitride band step: 1.05 eV
Temperature: 300 K
Thermal energy kT: 0.025852 eV
Transverse DOS, both spins: 4.1773 1/(eV nm2)
Supply at Ez = mu: 0.074854 1/nm2
Transmission at Ez = mu: 2.0169e-12
Mean Ez - mu of tunnelling electrons: -0.1153 eV
Integral of T times supply: 5.2714e-14 eV/nm2
Tsu-Esaki current density: 0.00020422 A/cm2
Same, as electron flux: 0.12746 electrons/(s angstrom2)
SAME T, DIFFERENT BANDS: v and DOS (per spin) at mu; J from k integral
Cosine band: width 20.0 eV, lattice spacing 0.40 nm
parabolic, mass 1: v 2.0287 nm/fs, DOS 0.2384 1/(eV nm), J 0.00020421 A/cm2
parabolic, mass 4: v 1.0144 nm/fs, DOS 0.4768 1/(eV nm), J 0.00020421 A/cm2
cosine: v 5.9886 nm/fs, DOS 0.0808 1/(eV nm), J 0.00020421 A/cm2
J ratio when only transverse mass is halved: 0.5
BOX WITH BOTTOM RISING BY 3 eV: one spin, level nearest mu
20 nm: 5.1292 levels/eV, 0.04718 hits/fs per level, product 0.24200 1/(eV fs)
40 nm: 10.2584 levels/eV, 0.02359 hits/fs per level, product 0.24200 1/(eV fs)
One over Planck constant: 0.2418 1/(eV fs)
CHAIN RELEASE: collector hopping = energy unit, hbar = 1, one spin
Link 0.5, Fermi level -1.0, kT 0.1, band bottoms -2
emitter hopping 0.5: DOS at mu 0.3183, rate 0.11475, 2 pi rate / integral(T f) 0.9998
emitter hopping 1.0: DOS at mu 0.1838, rate 0.06291, 2 pi rate / integral(T f) 0.9999
emitter hopping 1.5: DOS at mu 0.1424, rate 0.03817, 2 pi rate / integral(T f) 1.0000
EMITTER VELOCITY INSIDE T: wave matching recalculated
longitudinal mass 0.25: DOS ratio 0.500, J ratio 0.6839, matching estimate 0.6805
longitudinal mass 4.0: DOS ratio 2.000, J ratio 0.9639, matching estimate 0.9705
Band-edge T ratio when velocity doubles: 2.0009
SIZE OF NEGLECTED EFFECTS
J with transverse momentum conserved: 0.00010206 A/cm2
Its ratio to the Tsu-Esaki value: 0.49978
Image-force factor at mu (WKB, optical permittivity 2.1): 15.462
J factor for barrier lower by 0.1 eV: 4.0102
J factor at 358 K: 1.105
J factor without the nitride band step: 1.042
Field / rough breakdown field of 12 MV/cm: 0.83333
Time to inject 1% of oxide surface charge: 0.33833 ms
finished without a failed check
```
